# Telling magnetic from quadrupolar relaxation with two copper isotopes: a program that tests the result

```python
"""Spin-lattice relaxation of 63Cu and 65Cu, both with spin I = 3/2.

Result under test, for fluctuations fast compared with precession:
  magnetic rate      R_M = 2 w^2 / Gamma        (scales as gamma^2)
  quadrupolar rate   R_Q = (Q V)^2 / (10 Gamma) (scales as Q^2)
  R65/R63 = 1.15 f + 0.86 (1 - f), f = magnetic share of the 63Cu rate.
w: rms magnetic coupling per field component; Q: quadrupole moment;
V: principal curvature of the energy of a unit positive charge;
Gamma: inverse correlation time; omega: precession frequency; hbar = 1.
The test side propagates the density matrix of a spin whose surroundings
jump at random among definite fields and gradient axes. It uses no
transition-rate formula. Simulation energies are in units of Gamma.
"""
import numpy as np
from scipy.constants import hbar, e
from scipy.linalg import expm, block_diag

# Spin-3/2 matrices
m = np.array([1.5, 0.5, -0.5, -1.5])
Iz = np.diag(m).astype(complex)
raising = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
Ix = (raising + raising.T) / 2
Iy = (raising - raising.T) / 2j
spin = np.array([Ix, Iy, Iz])
one = np.eye(4)

# Field directions and gradient axes with isotropic second moments
fields = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
g = (1 + np.sqrt(5)) / 2
axes = np.array([[0, 1, g], [0, 1, -g], [1, g, 0],
                 [1, -g, 0], [g, 0, 1], [-g, 0, 1]]) / np.sqrt(1 + g * g)


def magnetization(w, qv, omega, step):
    """M(t)/M(0) at t = step, 2 step, 3 step, from the jump model."""
    magnetic = [np.zeros((4, 4))]
    if w > 0:
        magnetic = [-w * np.tensordot(b, spin, axes=1) for b in fields]
    electric = [np.zeros((4, 4))]
    if qv > 0:
        electric = []
        for n in axes:
            along = np.tensordot(n, spin, axes=1)
            electric.append(qv / 12 * (3 * along @ along - 3.75 * one))
    blocks = []
    for hm in magnetic:
        for hq in electric:
            h = -omega * Iz + hm + hq
            blocks.append(-1j * (np.kron(h, one) - np.kron(one, h.T)))
    count = len(blocks)
    generator = block_diag(*blocks) - np.eye(16 * count)
    generator += np.kron(np.ones((count, count)) / count, np.eye(16))
    propagator = expm(generator * step)
    state = np.kron(np.ones(count) / count, Iz.ravel())
    readout = np.kron(np.ones(count), Iz.ravel()) / np.trace(Iz @ Iz)
    values = []
    for _ in range(3):
        state = propagator @ state
        values.append((readout @ state).real)
    return np.array(values)


def decay_rates(values, step):
    """Two successive logarithmic decay rates, free of the initial transient."""
    return np.log(values[:-1] / values[1:]) / step


# Data of the exercise and round model parameters
gamma_sq, quad_sq = 1.15, 0.86
gamma_ratio, quad_ratio = np.sqrt(gamma_sq), np.sqrt(quad_sq)
Gamma = 1e-4       # eV
zeeman63 = 5e-7    # eV
w63 = 2e-9         # eV
Q63 = 2.2e-9       # angstrom^2, rough magnitude
V = 2.0            # eV/angstrom^2
qv63 = Q63 * V
RM63 = 2 * w63**2 / Gamma
RQ63 = qv63**2 / (10 * Gamma)
RM65 = 2 * (gamma_ratio * w63)**2 / Gamma
RQ65 = (quad_ratio * qv63)**2 / (10 * Gamma)
R63, R65 = RM63 + RQ63, RM65 + RQ65
ratio = R65 / R63
share = RM63 / R63

# Fast fluctuations: the example with both couplings enlarged equally
enlarge = 500
ws, qs, os = enlarge * w63 / Gamma, enlarge * qv63 / Gamma, zeeman63 / Gamma
sim = {}
for name, a, b in (("mag", ws, 0.0), ("quad", 0.0, qs), ("both", ws, qs)):
    predicted = 2 * a**2 + b**2 / 10
    step = 1 / predicted
    for isotope, ga, qu in ((63, 1.0, 1.0), (65, gamma_ratio, quad_ratio)):
        curve = magnetization(ga * a, qu * b, ga * os, step)
        early, late = decay_rates(curve, step)
        assert abs(early / late - 1) < 2e-3      # a single exponential
        sim[name, isotope] = early
    # corrections of higher order in coupling/Gamma are below this tolerance
    assert abs(sim[name, 63] / predicted - 1) < 3e-3
sim_ratio = {k: sim[k, 65] / sim[k, 63] for k in ("mag", "quad", "both")}
assert abs(sim_ratio["mag"] - gamma_sq) < 3e-3
assert abs(sim_ratio["quad"] - quad_sq) < 3e-3
assert abs(sim_ratio["both"] - ratio) < 3e-3
recovered = (sim_ratio["both"] - quad_sq) / (gamma_sq - quad_sq)
true_share = sim["mag", 63] / (sim["mag", 63] + sim["quad", 63])
assert abs(recovered - true_share) < 0.01

# Slow fluctuations, both isotopes in the same field
slow = 10.0
w_slow, q_slow = 0.02, 0.05
rate_slow = 2 * w_slow**2 / (1 + slow**2)
step = 1 / rate_slow
mag63 = decay_rates(magnetization(w_slow, 0.0, slow, step), step)[0]
mag65 = decay_rates(magnetization(gamma_ratio * w_slow, 0.0,
                                  gamma_ratio * slow, step), step)[0]
assert abs(mag63 / rate_slow - 1) < 3e-3
assert abs(mag65 / mag63 - 1) < 5e-3             # the limit is 1
base = q_slow**2 / 10
rate1, rate2 = base / (1 + slow**2), base / (1 + 4 * slow**2)
step = 1 / rate1
times = step * np.arange(1, 4)
curve63 = magnetization(0.0, q_slow, slow, step)
two_exponentials = 0.8 * np.exp(-rate2 * times) + 0.2 * np.exp(-rate1 * times)
assert np.max(np.abs(curve63 - two_exponentials)) < 2e-3
single = np.exp(-(0.8 * rate2 + 0.2 * rate1) * times)
assert np.max(np.abs(curve63 - single)) > 0.01   # one exponential fails
slow_quad = quad_sq / gamma_sq
curve65 = magnetization(0.0, quad_ratio * q_slow,
                        gamma_ratio * slow, step / slow_quad)
assert np.max(np.abs(curve65 - curve63)) < 2e-3  # same curve, stretched time

to_per_second = e / hbar
print(f"given squared gamma ratio 65/63 = {gamma_sq:.2f}")
print(f"given squared Q ratio 65/63 = {quad_sq:.2f}")
print(f"gamma ratio 65/63 = {gamma_ratio:.4f}")
print(f"Q ratio 65/63 = {quad_ratio:.4f}")
print(f"Gamma = {Gamma:.1e} eV")
print(f"Zeeman energy 63Cu = {zeeman63:.1e} eV")
print(f"omega*tau, 63Cu = {os:.4f}")
print(f"magnetic coupling w, 63Cu = {w63:.2e} eV")
print(f"rough |Q|, 63Cu = {Q63:.1e} angstrom^2")
print(f"gradient V = {V:.1f} eV/angstrom^2")
print(f"quadrupolar coupling |Q|V, 63Cu = {qv63:.2e} eV")
print(f"magnetic rate, 63Cu = {RM63:.4e} eV")
print(f"quadrupolar rate, 63Cu = {RQ63:.4e} eV")
print(f"magnetic rate, 65Cu = {RM65:.4e} eV")
print(f"quadrupolar rate, 65Cu = {RQ65:.4e} eV")
print(f"total rate, 63Cu = {R63:.4e} eV = {R63*to_per_second:.1f} s^-1")
print(f"total rate, 65Cu = {R65:.4e} eV = {R65*to_per_second:.1f} s^-1")
print(f"total rate ratio 65/63 = {ratio:.4f}")
print(f"magnetic share of 63Cu rate = {share:.4f}")
print(f"magnetic share if ratio is 1 = {(1-quad_sq)/(gamma_sq-quad_sq):.3f}")
print(f"share error for ratio error 0.01 = {0.01/(gamma_sq-quad_sq):.3f}")
print(f"simulation: common enlargement of couplings = {enlarge}")
print(f"simulated ratio, magnetic only = {sim_ratio['mag']:.4f}")
print(f"simulated ratio, quadrupolar only = {sim_ratio['quad']:.4f}")
print(f"simulated ratio, both = {sim_ratio['both']:.4f}")
print(f"magnetic share recovered from simulation = {recovered:.4f}")
print(f"slow test: omega*tau, 63Cu = {slow:.1f}")
print(f"slow simulated magnetic ratio = {mag65/mag63:.4f}")
print(f"slow-limit quadrupolar ratio = {slow_quad:.4f}")
print("no test failed")
```

Printed output:

```
given squared gamma ratio 65/63 = 1.15
given squared Q ratio 65/63 = 0.86
gamma ratio 65/63 = 1.0724
Q ratio 65/63 = 0.9274
Gamma = 1.0e-04 eV
Zeeman energy 63Cu = 5.0e-07 eV
omega*tau, 63Cu = 0.0050
magnetic coupling w, 63Cu = 2.00e-09 eV
rough |Q|, 63Cu = 2.2e-09 angstrom^2
gradient V = 2.0 eV/angstrom^2
quadrupolar coupling |Q|V, 63Cu = 4.40e-09 eV
magnetic rate, 63Cu = 8.0000e-14 eV
quadrupolar rate, 63Cu = 1.9360e-14 eV
magnetic rate, 65Cu = 9.2000e-14 eV
quadrupolar rate, 65Cu = 1.6650e-14 eV
total rate, 63Cu = 9.9360e-14 eV = 151.0 s^-1
total rate, 65Cu = 1.0865e-13 eV = 165.1 s^-1
total rate ratio 65/63 = 1.0935
magnetic share of 63Cu rate = 0.8052
magnetic share if ratio is 1 = 0.483
share error for ratio error 0.01 = 0.034
simulation: common enlargement of couplings = 500
simulated ratio, magnetic only = 1.1500
simulated ratio, quadrupolar only = 0.8600
simulated ratio, both = 1.0935
magnetic share recovered from simulation = 0.8053
slow test: omega*tau, 63Cu = 10.0
slow simulated magnetic ratio = 1.0013
slow-limit quadrupolar ratio = 0.7478
no test failed
```
